# Isotropic averages of direction cosines and the Raman depolarisation ratio: a program that tests the result

```python
# Isotropic averages over SO(3) of direction cosines l[i,a] = R[i,a] (i lab, a molecule):
#   <l l> = delta delta/3,  <l l l> = eps eps/6,
#   <l l l l> = sum_rs f_r M_rs f_s,  f = (d_ij d_kl, d_ik d_jl, d_il d_jk),  M = (5*1 - J)/30.
# Raman tensor T: a = tr T/3, gamma2 = 1.5|symmetric traceless part|^2, delta2 = 1.5|antisym part|^2
#   I_par = <|T_ZZ|^2> = (45|a|^2+4 gamma2)/45,  I_perp = <|T_YZ|^2> = (3 gamma2+5 delta2)/45,
#   rho = I_perp/I_par <= 3/4 for symmetric T; natural light rho_n = 6 gamma2/(45|a|^2+7 gamma2).
# Hartree atomic units. Examples: model linear rotor; water, RHF/aug-cc-pVDZ, static, harmonic.
import numpy as np, sympy as sp
from math import factorial, pi
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.special import lpmv
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, ao2mo, lib, grad, hessian
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(7)
X, Y, Z = 0, 1, 2

def rz(t): return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0], [0, 0, 1.]])
def ry(t): return np.array([[np.cos(t), 0, np.sin(t)], [0, 1., 0], [-np.sin(t), 0, np.cos(t)]])
def euler(v): return rz(v[0]) @ ry(v[1]) @ rz(v[2])

# Jacobian of the invariant one-forms R^T dR equals sin(beta)
for _ in range(5):
    v = rng.uniform(0.1, 3.0, 3); cols = []
    for k in range(3):
        h = 1e-5*np.eye(3)[k]
        Om = euler(v).T @ (euler(v+h)-euler(v-h))/2e-5
        cols.append([Om[2, 1], Om[0, 2], Om[1, 0]])
    assert abs(abs(np.linalg.det(cols))-np.sin(v[1])) < 1e-8

def grid(betas, wb, n=8):
    ang = 2*pi*np.arange(n)/n
    Rs = [euler((a, b, g)) for b in betas for a in ang for g in ang]
    return np.array(Rs), np.repeat(wb/wb.sum(), n*n)/(n*n)
xg, wg = np.polynomial.legendre.leggauss(5)
R, w = grid(np.arccos(xg), wg)              # exact for polynomials of degree <= 4 in R
Rbad, wbad = grid((np.arange(6)+0.5)*pi/6, np.ones(6))   # uniform beta, wrong measure

def kpow(Rs, n):
    if n == 0: return np.ones((len(Rs), 1, 1))
    if n == 1: return Rs
    return np.einsum('nia,njb->nijab', Rs, Rs).reshape(-1, 9, 9)
def moment(Rs, ws, n):
    L, Rr = kpow(Rs, n//2), kpow(Rs, n-n//2); dl, dr = L.shape[1], Rr.shape[1]
    G = (L.reshape(len(Rs), -1)*ws[:, None]).T @ Rr.reshape(len(Rs), -1)
    return G.reshape(dl, dl, dr, dr).transpose(0, 2, 1, 3).reshape(dl*dr, dl*dr)

# left and right invariance on a random quartic function; failure of the wrong measure
C = rng.normal(size=(4, 3, 3)); S0 = euler((0.7, 1.1, 2.3))
quartic = lambda Rs: np.prod(np.einsum('kia,nia->kn', C, Rs), axis=0)
ref = w @ quartic(R)
assert abs(w @ quartic(S0 @ R)-ref) < 1e-11 and abs(w @ quartic(R @ S0)-ref) < 1e-11
assert abs(wbad @ quartic(S0 @ Rbad)-wbad @ quartic(Rbad)) > 1e-4

d = np.eye(3); eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]: eps[i, j, k], eps[i, k, j] = 1, -1
f = np.array([np.einsum(s, d, d).ravel() for s in ('ij,kl->ijkl', 'ik,jl->ijkl', 'il,jk->ijkl')])
Gram = sp.Matrix(3, 3, [int(round(t)) for t in (f @ f.T).ravel()])
Minv = Gram.inv()
assert Minv == (5*sp.eye(3)-sp.ones(3, 3))/30
M = (5*np.eye(3)-np.ones((3, 3)))/30
formula = {1: np.zeros((3, 3)), 2: np.outer(d, d)/3, 3: np.outer(eps, eps)/6, 4: f.T @ M @ f}

def casimir(n):
    out = np.zeros((3**n, 3**n))
    for k in range(3):
        G = sum(np.kron(np.kron(np.eye(3**p), -eps[k]), np.eye(3**(n-1-p))) for p in range(n))
        out -= G @ G
    return out
Rmc = Rotation.from_quat(rng.normal(size=(100000, 4))).as_matrix(); wmc = np.full(100000, 1e-5)
mirror = np.diag([1., 1, -1]); mom = {}; counts = []; chars = []; mcdev = 0
for n in (1, 2, 3, 4):
    I = mom[n] = moment(R, w, n)
    assert abs(I-formula[n]).max() < 1e-13
    assert abs(I @ I-I).max() < 1e-12 and abs(I-I.T).max() < 1e-13
    ev, U = np.linalg.eigh(casimir(n)); N = U[:, abs(ev) < 1e-9]
    assert abs(I-N @ N.T).max() < 1e-11
    c = quad(lambda t: (1-np.cos(t))*(1+2*np.cos(t))**n, 0, pi)[0]/pi
    assert abs(c-N.shape[1]) < 1e-10
    counts.append(N.shape[1]); chars.append(abs(round(c, 6)))
    dev = abs(moment(Rmc, wmc, n)-formula[n]).max(); mcdev = max(mcdev, dev)
    assert dev < 1e-2                      # standard error at most 1.83e-3 per element
    O3 = 0.5*(I+moment(R @ mirror, w, n))
    assert abs(O3-(formula[n] if n % 2 == 0 else 0)).max() < 1e-13
assert counts == [0, 1, 1, 3]
print("isotropic tensors, rank 1-4, null space of L^2:", counts)
print("isotropic tensors, rank 1-4, character integral:", chars)
print("delta.delta = %d, eps.eps = %d" % (round((d*d).sum()), round((eps*eps).sum())))
print("Gram matrix S =", Gram.tolist())
print("30 * S^-1 =", (30*Minv).tolist())
print("Monte Carlo (1e5 quaternions) largest deviation = %.4f" % mcdev)
for name, idx, exact in [("l_Zz^2", "22 22", 1/3), ("l_Xx l_Yy l_Zz", "00 11 22", 1/6),
                         ("l_Zz^4", "22 22 22 22", 1/5), ("l_Zz^2 l_Zx^2", "22 22 20 20", 1/15),
                         ("l_Zz^2 l_Xx^2", "22 22 00 00", 2/15),
                         ("l_Xx l_Xy l_Yy l_Yx", "00 01 11 10", -1/30)]:
    val = w @ np.prod([R[:, int(p[0]), int(p[1])] for p in idx.split()], axis=0)
    assert abs(val-exact) < 1e-13
    print("<%s> = %.6f = %s" % (name, val, sp.nsimplify(round(val, 11), rational=True, tolerance=1e-9)))
bad = wbad @ Rbad[:, Z, Z]**2
assert abs(bad-1/3) > 0.1
print("wrong measure (uniform beta): <l_Zz^2> = %.6f" % bad)

# irreducible projectors against eigenprojectors of L^2 on rank two
P = [f[0]/3, (f[1]-f[2])/2, (f[1]+f[2])/2-f[0]/3]
ev, U = np.linalg.eigh(casimir(2))
for L in range(3):
    V = U[:, abs(ev-L*(L+1)) < 1e-9]
    assert V.shape[1] == 2*L+1 and abs(V @ V.T-P[L].reshape(9, 9)).max() < 1e-12
assert abs(mom[4]-sum(np.outer(P[L], P[L])/(2*L+1) for L in range(3))).max() < 1e-13

def invariants(T):
    a = np.trace(T)/3; S = (T+T.T)/2-a*d; A = (T-T.T)/2
    return a, 1.5*(abs(S)**2).sum(), 1.5*(abs(A)**2).sum()
def lab(T): return R @ T @ R.transpose(0, 2, 1)
def by_quadrature(T):
    m = np.einsum('n,nij->ij', w, abs(lab(T))**2)
    return m[Z, Z], m[Y, Z], (m[Y, Z]+m[Y, X])/(m[Z, Z]+m[Z, X])
pairs = [(0, 1), (1, 2), (2, 0)]
for _ in range(100):
    T = rng.normal(size=(3, 3))+1j*rng.normal(size=(3, 3))
    a, g2, d2 = invariants(T)
    assert abs(g2-sum(0.5*abs(T[i, i]-T[j, j])**2+0.75*abs(T[i, j]+T[j, i])**2 for i, j in pairs)) < 1e-11
    assert abs(d2-sum(0.75*abs(T[i, j]-T[j, i])**2 for i, j in pairs)) < 1e-11
    Tl = lab(T).reshape(-1, 9); W = (Tl*w[:, None]).T @ Tl.conj()
    nrm = [3*abs(a)**2, 2*d2/3, 2*g2/3]
    assert abs(W-sum(nrm[L]*P[L].reshape(9, 9)/(2*L+1) for L in range(3))).max() < 1e-11
    ip, iq, _n = by_quadrature(T)
    assert abs(ip-(45*abs(a)**2+4*g2)/45) < 1e-11 and abs(iq-(3*g2+5*d2)/45) < 1e-11
    th = rng.uniform(0, pi); out = np.array([0, np.sin(th), np.cos(th)])
    assert abs(w @ abs(lab(T)[:, :, Z] @ out)**2-ip*np.cos(th)**2-iq*np.sin(th)**2) < 1e-11
    Ts = (T+T.T)/2; ip, iq, rn = by_quadrature(Ts)
    assert iq/ip < 0.75 and rn < 6/7
    assert abs(0.75-iq/ip-135*abs(a)**2/(4*(45*abs(a)**2+4*g2))) < 1e-11
    assert abs(rn-6*g2/(45*abs(a)**2+7*g2)) < 1e-11
    ip, iq, rn = by_quadrature(Ts-a*d)
    assert abs(iq/ip-0.75) < 1e-11 and abs(rn-6/7) < 1e-11
print("traceless symmetric tensor: rho = %.6f, rho_natural = %.6f" % (iq/ip, rn))
T = np.zeros((3, 3)); T[0, 1] = 1.0
a, g2, d2 = invariants(T); ip, iq, _n = by_quadrature(T)
assert abs(iq/ip-2) < 1e-12
print("only T_xy = 1 bohr^3: gamma2 = %.4f, delta2 = %.4f bohr^6" % (g2, d2))
print("  I_par = %.6f, I_perp = %.6f bohr^6, rho = %.4f" % (ip, iq, iq/ip))

# quantum linear rotor, T = a 1 + gamma (n n - 1/3)
xs, wx = np.polynomial.legendre.leggauss(16); ph = 2*pi*np.arange(24)/24
ct, phi = [t.ravel() for t in np.meshgrid(xs, ph, indexing='ij')]
ws = np.repeat(wx, 24)*2*pi/24
def level(l):
    return np.array([np.sqrt((2*l+1)/(4*pi)*factorial(l-abs(m))/factorial(l+abs(m)))
                     * lpmv(abs(m), l, ct)*np.exp(1j*m*phi) for m in range(-l, l+1)])
a, g = 1.0, 3.0
Tzz = a+g*(ct**2-1/3); Tyz = g*ct*np.sqrt(1-ct**2)*np.sin(phi)
print("model rotor: a = %.1f, gamma = %.1f bohr^3" % (a, g))
for J in range(5):
    Yi = level(J)
    assert abs((Yi.conj()*ws) @ Yi.T-np.eye(2*J+1)).max() < 1e-12
    assert abs((abs(Yi)**2).sum(0)-(2*J+1)/(4*pi)).max() < 1e-12
    tp = tq = 0
    for Jf in range(J+5):
        Yf = level(Jf).conj()*ws
        ip = (abs((Yf*Tzz) @ Yi.T)**2).sum()/(2*J+1); iq = (abs((Yf*Tyz) @ Yi.T)**2).sum()/(2*J+1)
        tp += ip; tq += iq
        if abs(Jf-J) == 2: assert ip > 1e-3 and abs(iq/ip-0.75) < 1e-11
        elif Jf != J: assert ip+iq < 1e-22
        if J == 2 and ip > 1e-9:
            print("  J 2->%d: I_par = %.6f, I_perp = %.6f bohr^6, rho = %.6f" % (Jf, ip, iq, iq/ip))
    assert abs(tp-a*a-4*g*g/45) < 1e-11 and abs(tq-g*g/15) < 1e-11
    if J == 2: print("  sum: I_par = %.6f, I_perp = %.6f bohr^6, rho = %.6f" % (tp, tq, tq/tp))

# water, molecule in the yz plane, C2 axis along z
def run(x, field=None, dm0=None):
    mol = gto.M(atom=[(s, tuple(c)) for s, c in zip(("O", "H", "H"), x)], unit='Bohr',
                basis='aug-cc-pvdz', verbose=0)
    mf = scf.RHF(mol); mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-7; mf.chkfile = None
    mf._eri = mol.intor('int2e', aosym='s8')
    if field is not None:
        h = mf.get_hcore()+np.einsum('k,kpq->pq', field, mol.intor('int1e_r'))
        mf.get_hcore = lambda *args: h
    mf.kernel(dm0=dm0); assert mf.converged
    return mf
def alpha(mf):
    no = mf.mol.nelectron//2; o, v = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]
    eri = ao2mo.restore(1, mf._eri, mf.mol.nao)
    ovov = np.einsum('pqrs,pi,qa,rj,sb->iajb', eri, o, v, o, v, optimize=True)
    oovv = np.einsum('pqrs,pi,qj,ra,sb->iajb', eri, o, o, v, v, optimize=True)
    n = no*v.shape[1]
    ApB = (4*ovov-ovov.transpose(0, 3, 2, 1)-oovv).reshape(n, n)
    ApB = ApB+np.diag((mf.mo_energy[None, no:]-mf.mo_energy[:no, None]).ravel())
    dip = np.einsum('kpq,pi,qa->kia', mf.mol.intor('int1e_r'), o, v).reshape(3, n)
    return 4*dip @ np.linalg.solve(ApB, dip.T)
def modes(mf, mass):
    x = mf.mol.atom_coords(); s = np.repeat(np.sqrt(mass), 3)
    H = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(9, 9)/np.outer(s, s)
    B = [np.tile(e, 3)*s for e in d]+[np.cross(e, x).ravel()*s for e in d]
    Q = np.linalg.svd(np.array(B).T, full_matrices=False)[0]; Pv = np.eye(9)-Q @ Q.T
    ev, U = np.linalg.eigh(Pv @ H @ Pv)
    return ev[-3:], U[:, -3:]
r0, half = 1.78, np.radians(53.0)
x = np.array([[0, 0, 0], [0, r0*np.sin(half), r0*np.cos(half)], [0, -r0*np.sin(half), r0*np.cos(half)]])
mf = run(x); kv, Uv = modes(mf, np.ones(3))
for it in range(12):
    gr = mf.nuc_grad_method().kernel().ravel()
    if abs(gr).max() < 2e-6: break
    x = x-(Uv @ ((Uv.T @ gr)/kv)).reshape(3, 3); mf = run(x, dm0=mf.make_rdm1())
assert abs(gr).max() < 2e-6
amu = mf.mol.atom_mass_list(isotope_avg=True); u = 1/pc['electron mass in u'][0]
cm = pc['hartree-inverse meter relationship'][0]/100
mass = amu*u; w2, Lm = modes(mf, mass); om = np.sqrt(w2); dm = mf.make_rdm1()
b1, b2 = x[1]-x[0], x[2]-x[0]; r = np.linalg.norm(b1)
print("water RHF/aug-cc-pVDZ: E = %.6f hartree" % mf.e_tot)
print("r(OH) = %.4f bohr, angle = %.2f deg" % (r, np.degrees(np.arccos(b1 @ b2/r/np.linalg.norm(b2)))))
print("masses: O %.1f, H %.1f m_e" % (mass[0], mass[1]))
al0 = alpha(mf); F = 1e-3*np.array([1., 2, 2])/3; rr = mf.mol.intor('int1e_r')
mu = [-np.einsum('kpq,pq->k', rr, run(x, s*F, dm).make_rdm1()) for s in (1, -1)]
assert abs((mu[0]-mu[1])/2-al0 @ F).max() < 1e-6     # cubic field term of order 1e-7
print("equilibrium alpha xx, yy, zz = %.4f %.4f %.4f bohr^3" % tuple(np.diag(al0)))
hq = 0.1
print("step in dimensionless normal coordinate q = %.2f" % hq)
par = []
for k, name in enumerate(("bend", "sym stretch", "antisym stretch")):
    dx = (Lm[:, k]/np.repeat(np.sqrt(mass), 3)).reshape(3, 3)/np.sqrt(om[k])
    img = dx[[0, 2, 1]]*np.array([1, -1, 1]); p = (img*dx).sum()/(dx*dx).sum()
    assert abs(abs(p)-1) < 1e-6; par.append(round(p))
    mp_, mm = run(x+hq*dx, dm0=dm), run(x-hq*dx, dm0=dm)
    assert abs((mp_.e_tot+mm.e_tot-2*mf.e_tot)/hq**2/om[k]-1) < 3e-3   # quartic term, order h^2
    T = (alpha(mp_)-alpha(mm))/(2*hq)/np.sqrt(2)
    T = T*np.sign(T.ravel()[abs(T).argmax()])
    a, g2, d2 = invariants(T); ip, iq, rn = by_quadrature(T); rho = 3*g2/(45*a*a+4*g2)
    assert d2 < 1e-12 and abs(iq/ip-rho) < 1e-9 and abs(rn-6*g2/(45*a*a+7*g2)) < 1e-9
    if p > 0: assert abs(T-np.diag(np.diag(T))).max() < 1e-4 and rho < 0.75 and abs(a) > 1e-3
    else: assert abs(np.diag(T)).max() < 1e-4 and abs(iq/ip-0.75) < 1e-5
    Tp = np.round(T, 4)+0.0
    print("%s (%s): omega = %.6f hartree = %.0f cm^-1" % (name, "a1" if p > 0 else "b2", om[k], om[k]*cm))
    print("  T xx yy zz yz = %.4f %.4f %.4f %.4f bohr^3" % (Tp[0, 0], Tp[1, 1], Tp[2, 2], Tp[1, 2]))
    print("  a = %.4f bohr^3, gamma2 = %.4f, 45a^2 = %.4f bohr^6" % (round(a, 4)+0.0, g2, 45*a*a))
    print("  I_par = %.5f, I_perp = %.5f bohr^6 (quadrature)" % (ip, iq))
    print("  rho = %.4f (quadrature %.4f), rho_natural = %.4f" % (rho, iq/ip, rn))
assert par == [1, 1, -1]
print("PASS")
```

It prints:

```
isotropic tensors, rank 1-4, null space of L^2: [0, 1, 1, 3]
isotropic tensors, rank 1-4, character integral: [0.0, 1.0, 1.0, 3.0]
delta.delta = 3, eps.eps = 6
Gram matrix S = [[9, 3, 3], [3, 9, 3], [3, 3, 9]]
30 * S^-1 = [[4, -1, -1], [-1, 4, -1], [-1, -1, 4]]
Monte Carlo (1e5 quaternions) largest deviation = 0.0065
<l_Zz^2> = 0.333333 = 1/3
<l_Xx l_Yy l_Zz> = 0.166667 = 1/6
<l_Zz^4> = 0.200000 = 1/5
<l_Zz^2 l_Zx^2> = 0.066667 = 1/15
<l_Zz^2 l_Xx^2> = 0.133333 = 2/15
<l_Xx l_Xy l_Yy l_Yx> = -0.033333 = -1/30
wrong measure (uniform beta): <l_Zz^2> = 0.500000
traceless symmetric tensor: rho = 0.750000, rho_natural = 0.857143
only T_xy = 1 bohr^3: gamma2 = 0.7500, delta2 = 0.7500 bohr^6
  I_par = 0.066667, I_perp = 0.133333 bohr^6, rho = 2.0000
model rotor: a = 1.0, gamma = 3.0 bohr^3
  J 2->0: I_par = 0.160000, I_perp = 0.120000 bohr^6, rho = 0.750000
  J 2->2: I_par = 1.228571, I_perp = 0.171429 bohr^6, rho = 0.139535
  J 2->4: I_par = 0.411429, I_perp = 0.308571 bohr^6, rho = 0.750000
  sum: I_par = 1.800000, I_perp = 0.600000 bohr^6, rho = 0.333333
water RHF/aug-cc-pVDZ: E = -76.041844 hartree
r(OH) = 1.7832 bohr, angle = 105.93 deg
masses: O 29164.4, H 1837.5 m_e
equilibrium alpha xx, yy, zz = 7.2593 8.7991 7.8557 bohr^3
step in dimensionless normal coordinate q = 0.10
bend (a1): omega = 0.007947 hartree = 1744 cm^-1
  T xx yy zz yz = 0.0142 -0.1150 0.2052 0.0000 bohr^3
  a = 0.0348 bohr^3, gamma2 = 0.0779, 45a^2 = 0.0545 bohr^6
  I_par = 0.00813, I_perp = 0.00519 bohr^6 (quadrature)
  rho = 0.6383 (quadrature 0.6383), rho_natural = 0.7792
sym stretch (a1): omega = 0.018817 hartree = 4130 cm^-1
  T xx yy zz yz = 0.2146 0.8800 0.5480 0.0000 bohr^3
  a = 0.5475 bohr^3, gamma2 = 0.3320, 45a^2 = 13.4912 bohr^6
  I_par = 0.32932, I_perp = 0.02214 bohr^6 (quadrature)
  rho = 0.0672 (quadrature 0.0672), rho_natural = 0.1260
antisym stretch (b2): omega = 0.019306 hartree = 4237 cm^-1
  T xx yy zz yz = 0.0000 0.0000 0.0000 0.4663 bohr^3
  a = 0.0000 bohr^3, gamma2 = 0.6524, 45a^2 = 0.0000 bohr^6
  I_par = 0.05799, I_perp = 0.04349 bohr^6 (quadrature)
  rho = 0.7500 (quadrature 0.7500), rho_natural = 0.8571
PASS
```
